# Phonon Energy Lifetimes from the Full Width of Velocity Spectra: test program

```python
"""
Result under test: a weakly damped classical mode has a Lorentzian velocity
power spectrum whose full angular-frequency width at half height equals the
inverse lifetime of its energy, provided damping alone broadens the line.

Mode equation: q'' + damping*q' + omega0^2*q = white thermal force.
Scaled variables: x = omega0*q and v = q', both divided by sqrt(kT), so the
equilibrium covariance is the unit matrix and the mean energy is 1.
Spectrum: S(omega) = integral over all t of <v(t)v(0)> exp(i*omega*t).
Dimensionless tests use omega0 = 1, except the jitter test, which follows slow
wave envelopes with damping = 1; the silicon example uses ps and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import voigt_profile

rng = np.random.default_rng(12345)


def full_width(spectrum, centre, scale):
    """Full width at half height, found numerically from the curve itself."""
    top = minimize_scalar(lambda w: -spectrum(w), method="bounded",
                          bounds=(centre - scale, centre + scale),
                          options={"xatol": 1e-7 * scale}).x
    half = spectrum(top) / 2
    left = brentq(lambda w: spectrum(w) - half, top - 3 * scale, top)
    right = brentq(lambda w: spectrum(w) - half, top, top + 3 * scale)
    return right - left


def correlation_matrices(drift, step, count):
    """Equilibrium correlation matrices at times 0, step, 2*step, ..."""
    one_step = expm(drift * step)
    result = np.empty((count,) + drift.shape)
    result[0] = np.eye(len(drift))
    for n in range(1, count):
        result[n] = one_step @ result[n - 1]
    return result


def spectrum_formula(w, w0, g):
    return 2 * g * w**2 / ((w0**2 - w**2)**2 + g**2 * w**2)


# --- Velocity correlation, spectrum and width at appreciable damping ---
g = 0.3
W = np.sqrt(1 - g**2 / 4)
times = np.linspace(0, 200, 20001)
drift = np.array([[0.0, 1.0], [-1.0, -g]])
corr = correlation_matrices(drift, times[1], len(times))
vacf = corr[:, 1, 1]
vacf_formula = np.exp(-g * times / 2) * (
    np.cos(W * times) - g / (2 * W) * np.sin(W * times))
assert np.max(abs(vacf - vacf_formula)) < 1e-9


def spectrum_quadrature(w):
    return 2 * simpson(vacf * np.cos(w * times), x=times)


for w in (0.5, 0.9, 1.0, 1.3):
    assert abs(spectrum_quadrature(w) - spectrum_formula(w, 1, g)) < 1e-6
width_strong = full_width(spectrum_quadrature, 1.0, g)
assert abs(width_strong / g - 1) < 1e-5

# --- Energy correlation and its integral lifetime ---
energy_corr = 0.5 * np.sum(corr**2, axis=(1, 2))
energy_formula = np.exp(-g * times) * (
    1 + g**2 / (2 * W**2) * np.sin(W * times)**2)
assert np.max(abs(energy_corr - energy_formula)) < 1e-9
life_strong = simpson(energy_corr, x=times)
assert abs(life_strong - (1 / g + g / 4)) < 1e-6
product_strong = width_strong * life_strong

# Free decay without noise, averaged over the starting phase
sample_times = np.linspace(0, 10, 21)
free_energy = np.zeros(len(sample_times))
for angle in np.arange(8) * np.pi / 8:
    path = solve_ivp(lambda t, y: drift @ y, (0, 10),
                     [np.cos(angle), np.sin(angle)], t_eval=sample_times,
                     rtol=1e-9, atol=1e-11).y
    free_energy += np.sum(path**2, axis=0) / 8
free_formula = np.exp(-g * sample_times) * (
    1 + g**2 / (2 * W**2) * np.sin(W * sample_times)**2)
assert np.max(abs(free_energy - free_formula)) < 1e-6

# --- Approach to the Lorentzian shape ---
shape_errors = []
for weak in (0.01, 0.001):
    grid = 1 + weak * np.linspace(-20, 20, 40001)
    lorentz = (weak / 2) / ((grid - 1)**2 + (weak / 2)**2)
    gap = abs(spectrum_formula(grid, 1, weak) - lorentz)
    shape_errors.append(np.max(gap) * weak / 2)
    predicted = 3 * np.sqrt(3) / 32 * weak
    assert abs(shape_errors[-1] / predicted - 1) < 0.03

# --- Equilibrium simulation: width and energy decay from the same runs ---
g_sim, dt, steps, runs = 0.05, 0.8, 4096, 1000
propagate = expm(np.array([[0.0, 1.0], [-1.0, -g_sim]]) * dt)
noise_root = np.linalg.cholesky(np.eye(2) - propagate @ propagate.T)
state = rng.standard_normal((2, runs))
velocity = np.empty((steps, runs))
energy = np.empty((steps, runs))
for n in range(steps):
    velocity[n] = state[1]
    energy[n] = 0.5 * (state[0]**2 + state[1]**2)
    state = propagate @ state + noise_root @ rng.standard_normal((2, runs))
power = np.mean(abs(np.fft.rfft(velocity, axis=0))**2, axis=1) * dt / steps
freq = 2 * np.pi * np.fft.rfftfreq(steps, dt)
near = abs(freq - 1) < 3 * g_sim


def log_lorentz(w, log_height, centre, width):
    return log_height - np.log(1 + (2 * (w - centre) / width)**2)


fit, _ = curve_fit(log_lorentz, freq[near], np.log(power[near]),
                   p0=(np.log(30), 1.0, 0.07))
sim_width = abs(fit[2])
sim_height = np.exp(fit[0])
energy -= 1.0
lags = np.arange(0, 38)
sim_corr = [np.mean(energy[:steps - k] * energy[k:]) for k in lags]
sim_rate = -np.polyfit(lags * dt, np.log(sim_corr), 1)[0]
# Tolerances cover sampling noise and the finite-run broadening of about 1 %
assert abs(sim_width / g_sim - 1) < 0.04
assert abs(sim_height * g_sim / 2 - 1) < 0.05
assert abs(sim_rate / g_sim - 1) < 0.05

# --- Frequency jitter: wider line, unchanged decay of energy and flux ---
# Slow envelopes of two opposite running waves, so omega0 does not appear and
# pumping by noise near 2*omega0 is left out: the jitter memory must be long
# against 1/omega0, short against the decay, and the pumping slow against damping
# Flux = difference of energies; damping = 1
jitter, jitter_dt, jitter_steps, members = 0.3, 0.05, 20, 300000


def complex_noise():
    real, imag = rng.standard_normal((2, 2, members))
    return (real + 1j * imag) / np.sqrt(2)


start = complex_noise()
wave = start.copy()
keep = np.exp(-jitter_dt / 2)
for _ in range(jitter_steps):
    phase = np.sqrt(2 * jitter * jitter_dt) * rng.standard_normal((2, members))
    wave = keep * np.exp(-1j * phase) * wave
    wave += np.sqrt(1 - keep**2) * complex_noise()
elapsed = jitter_dt * jitter_steps
jitter_width = -2 * np.log(np.mean(wave * start.conj()).real) / elapsed
flux_start = abs(start[0])**2 - abs(start[1])**2
flux_end = abs(wave[0])**2 - abs(wave[1])**2
flux_variance = np.mean(flux_start**2)
flux_rate = -np.log(np.mean(flux_start * flux_end) / flux_variance) / elapsed
assert abs(flux_variance - 2) < 0.05
assert abs(jitter_width - (1 + 2 * jitter)) < 0.03
assert abs(flux_rate - 1) < 0.05

# --- Silicon example: rough typical values for an acoustic phonon ---
phonon_eV, lifetime_ps, temperature = 0.020, 10.0, 300.0
speed_A_ps, atoms, atom_volume_A3 = 70.0, 4096, 20.0
run_ps, softening_per_K, partner_eV = 1000.0, 3e-5, 0.030
hbar_eV_ps = const.hbar / const.e * 1e12
k_eV = const.k / const.e
w0 = phonon_eV / hbar_eV_ps
damping = 1 / lifetime_ps
width_eV = hbar_eV_ps * damping
width_GHz = damping / (2 * np.pi) * 1e3
width_example = full_width(lambda w: spectrum_formula(w, w0, damping),
                           w0, damping)
assert abs(width_example * lifetime_ps - 1) < 1e-6
path_nm = speed_A_ps * lifetime_ps / 10
volume_A3 = atoms * atom_volume_A3
share = (const.k * (speed_A_ps * 100)**2 * lifetime_ps * 1e-12
         / (volume_A3 * 1e-30))

# Bath with memory: kernel (g0/tc)*exp(-t/tc), same damping at omega0
memory_ps = 0.05
g0 = damping * (1 + (w0 * memory_ps)**2)
link = np.sqrt(g0 / memory_ps)
memory_drift = np.array([[0, w0, 0], [-w0, 0, link],
                         [0, -link, -1 / memory_ps]])


def memory_spectrum(w):
    return 2 * np.linalg.inv(-1j * w * np.eye(3) - memory_drift)[1, 1].real


memory_width = full_width(memory_spectrum, w0, 2 * damping)
memory_times = np.arange(1501) * 0.02
memory_corr = correlation_matrices(memory_drift, 0.02, 1501)[:, :2, :2]
memory_energy = 0.5 * np.sum(memory_corr**2, axis=(1, 2))
late = memory_times > 5
memory_rate = -np.polyfit(memory_times[late],
                          np.log(memory_energy[late]), 1)[0]
assert abs(memory_width / memory_rate - 1) < 2e-3
assert abs(memory_width / damping - 1) < 0.01

# Finite trajectory: mean periodogram of the decaying correlation
window_t = np.linspace(0, run_ps, 20001)
window_c = (1 - window_t / run_ps) * np.exp(-damping * window_t / 2)
window_width = full_width(
    lambda d: simpson(window_c * np.cos(d * window_t), x=window_t),
    0.0, damping)
window_factor = window_width / damping
assert abs(window_factor - (1 + 2 * lifetime_ps / run_ps)) < 2e-3

# Static frequency spread from canonical temperature fluctuations
spread_K = temperature / np.sqrt(3 * atoms)
spread_eV = softening_per_K * spread_K * phonon_eV
sigma = spread_eV / hbar_eV_ps
voigt_width = full_width(lambda d: voigt_profile(d, sigma, damping / 2),
                         0.0, damping)
spread_c = np.exp(-damping * window_t / 2 - (sigma * window_t)**2 / 2)
at_half = simpson(spread_c * np.cos(voigt_width / 2 * window_t), x=window_t)
assert abs(at_half / simpson(spread_c, x=window_t) - 0.5) < 1e-5


# Quantum occupations against their classical limits
def bose(energy_eV, kelvin):
    return 1 / np.expm1(energy_eV / (k_eV * kelvin))


def ladder_rate(up, down, levels=120):
    """Slowest relaxation rate of the occupation-number master equation."""
    n = np.arange(levels)
    climb = up * (n + 1.0)
    climb[-1] = 0.0
    rates = eigh_tridiagonal(-(climb + down * n), np.sqrt(up * down) * n[1:],
                             eigvals_only=True)
    assert abs(rates[-1]) < 1e-8
    return -rates[-2]


def channel_ratios(kelvin):
    """Classical over quantum relaxation rate: decay and absorption."""
    kT = k_eV * kelvin
    half = bose(phonon_eV / 2, kelvin)
    low = bose(partner_eV, kelvin)
    high = bose(partner_eV + phonon_eV, kelvin)
    decay = (4 * kT / phonon_eV) / (1 + 2 * half)
    absorb = (kT / partner_eV - kT / (partner_eV + phonon_eV)) / (low - high)
    return decay, absorb


n_half = bose(phonon_eV / 2, temperature)
n_low = bose(partner_eV, temperature)
n_high = bose(partner_eV + phonon_eV, temperature)
decay_rate = ladder_rate(n_half**2, (1 + n_half)**2)
absorb_rate = ladder_rate((1 + n_low) * n_high, n_low * (1 + n_high))
assert abs(decay_rate - (1 + 2 * n_half)) < 1e-6
assert abs(absorb_rate - (n_low - n_high)) < 1e-6
decay_ratio, absorb_ratio = channel_ratios(temperature)
assert np.allclose(channel_ratios(100 * temperature), 1, atol=1e-3)
x = phonon_eV / (k_eV * temperature)
heat_ratio = x**2 * np.exp(x) / np.expm1(x)**2
slope = phonon_eV * (bose(phonon_eV, temperature + 0.01)
                     - bose(phonon_eV, temperature - 0.01)) / 0.02
assert abs(slope / k_eV - heat_ratio) < 1e-6

print("DIMENSIONLESS TESTS (omega0 = 1, except jitter test)")
print(f"strong case: damping = {g:.2f}")
print(f"  full width from quadrature = {width_strong:.5f}")
print(f"  integral energy lifetime = {life_strong:.5f}")
print(f"  width x lifetime = {product_strong:.5f}")
print(f"Lorentz error/peak, damping 0.01 = {shape_errors[0]:.3e}")
print(f"Lorentz error/peak, damping 0.001 = {shape_errors[1]:.3e}")
print(f"simulation: damping = {g_sim:.3f}, runs = {runs}")
print(f"  steps per run = {steps}, time step = {dt:.1f}")
print(f"  fitted full width = {sim_width:.4f}")
print(f"  energy decay rate = {sim_rate:.4f}")
print(f"jitter test: damping = 1, strength D = {jitter:.2f}")
print(f"  full width = {jitter_width:.3f}")
print(f"  heat-flux decay rate = {flux_rate:.3f}")
print("SILICON ACOUSTIC PHONON (rough typical inputs)")
print(f"phonon energy = {phonon_eV:.3f} eV")
print(f"energy lifetime = {lifetime_ps:.1f} ps")
print(f"temperature = {temperature:.0f} K")
print(f"group velocity = {speed_A_ps:.0f} angstrom/ps")
print(f"atoms in cell = {atoms}")
print(f"volume per atom = {atom_volume_A3:.0f} angstrom^3")
print(f"cell volume = {volume_A3:.0f} angstrom^3")
print(f"angular frequency = {w0:.3f} rad/ps")
print(f"damping rate = full width = {damping:.3f} rad/ps")
print(f"damping/frequency = {damping / w0:.3e}")
print(f"full width = {width_eV:.3e} eV")
print(f"full width, ordinary frequency = {width_GHz:.2f} GHz")
print(f"amplitude lifetime = {2 * lifetime_ps:.1f} ps")
print(f"width x integral lifetime - 1 = {(damping / w0)**2 / 4:.2e}")
print(f"mean free path = {path_nm:.1f} nm")
print(f"conductivity share of the mode = {share:.4f} W/(m K)")
print("NEGLECTED EFFECTS")
print(f"phonon energy/kT = {x:.3f}")
print(f"quantum/classical heat capacity = {heat_ratio:.4f}")
print(f"classical/quantum rate, decay = {decay_ratio:.4f}")
print(f"absorbed partner energy = {partner_eV:.3f} eV")
print(f"classical/quantum rate, absorption = {absorb_ratio:.4f}")
print(f"bath memory time = {memory_ps:.2f} ps")
print(f"  full width with memory = {memory_width:.5f} rad/ps")
print(f"  energy decay rate with memory = {memory_rate:.5f} 1/ps")
print(f"trajectory length = {run_ps:.0f} ps")
print(f"  width factor from finite length = {window_factor:.4f}")
print(f"softening of frequency = {softening_per_K:.1e} per K")
print(f"  temperature spread of cell = {spread_K:.2f} K")
print(f"  phonon energy spread = {spread_eV:.2e} eV")
print(f"  width factor from spread = {voigt_width / damping:.4f}")
print("all tests passed")
```

Running it gives:

```
DIMENSIONLESS TESTS (omega0 = 1, except jitter test)
strong case: damping = 0.30
  full width from quadrature = 0.30000
  integral energy lifetime = 3.40833
  width x lifetime = 1.02250
Lorentz error/peak, damping 0.01 = 1.631e-03
Lorentz error/peak, damping 0.001 = 1.625e-04
simulation: damping = 0.050, runs = 1000
  steps per run = 4096, time step = 0.8
  fitted full width = 0.0503
  energy decay rate = 0.0500
jitter test: damping = 1, strength D = 0.30
  full width = 1.594
  heat-flux decay rate = 1.010
SILICON ACOUSTIC PHONON (rough typical inputs)
phonon energy = 0.020 eV
energy lifetime = 10.0 ps
temperature = 300 K
group velocity = 70 angstrom/ps
atoms in cell = 4096
volume per atom = 20 angstrom^3
cell volume = 81920 angstrom^3
angular frequency = 30.385 rad/ps
damping rate = full width = 0.100 rad/ps
damping/frequency = 3.291e-03
full width = 6.582e-05 eV
full width, ordinary frequency = 15.92 GHz
amplitude lifetime = 20.0 ps
width x integral lifetime - 1 = 2.71e-06
mean free path = 70.0 nm
conductivity share of the mode = 0.0826 W/(m K)
NEGLECTED EFFECTS
phonon energy/kT = 0.774
quantum/classical heat capacity = 0.9516
classical/quantum rate, decay = 0.9877
absorbed partner energy = 0.030 eV
classical/quantum rate, absorption = 1.1996
bath memory time = 0.05 ps
  full width with memory = 0.09980 rad/ps
  energy decay rate with memory = 0.09980 1/ps
trajectory length = 1000 ps
  width factor from finite length = 1.0206
softening of frequency = 3.0e-05 per K
  temperature spread of cell = 2.71 K
  phonon energy spread = 1.62e-06 eV
  width factor from spread = 1.0036
all tests passed
```
